## Hydrodynamic function of an oscillating cylinder from two radial functions

A rigid circular cylinder of diameter $b=2a$ moves transversely with displacement $Xe^{-i\omega t}$ and velocity $Ue^{-i\omega t}$, so $U=-i\omega X$. Real parts give physical quantities. The surrounding fluid is Newtonian and incompressible, has density $\rho$ and viscosity $\mu$, sticks to the surface and rests at infinity. The flow is two-dimensional, and all terms are kept to first order in $X$. The force per length on the cylinder defines the hydrodynamic function $G$:

$$F=\frac{\pi}{4}\rho\omega^2b^2X\,G,\qquad \mathrm{Re}=\frac{\rho\omega b^2}{4\mu}.$$

### The two-function model

Let $s=r/a$, with $\theta$ measured from the direction of motion. The stream function $\psi=Ua f(s)\sin\theta$ gives $u_r=r^{-1}\partial_\theta\psi$ and $u_\theta=-\partial_r\psi$. The curl of the linearised momentum equation is

$$\nabla^2\left(\nabla^2-\frac{z^2}{a^2}\right)\psi=0,\qquad z=e^{-i\pi/4}\sqrt{\mathrm{Re}}.$$

Its radial solutions for this harmonic are $s$, $1/s$, $I_1(zs)$ and $K_1(zs)$. Rest at infinity removes the first and third, leaving

$$f(s)=\frac{A}{s}+B K_1(zs).$$

No slip requires $f(1)=f'(1)=1$. With $zK_1'(z)=-zK_0(z)-K_1(z)$ this is

$$\begin{pmatrix}1&K_1(z)\\-1&-zK_0(z)-K_1(z)\end{pmatrix}\begin{pmatrix}A\\B\end{pmatrix}=\begin{pmatrix}1\\1\end{pmatrix}.$$

Adding the rows gives $B=-\frac{2}{zK_0(z)}$, hence

$$A=1+\frac{2K_1(z)}{zK_0(z)}.$$

These two functions satisfy every boundary condition, so no further harmonic is needed.

### Force

The $K_1$ part balances inertia against viscosity without pressure. The $1/s$ part carries $p=-i\omega\rho UaA\cos\theta/s$. At the surface the viscous normal stress vanishes, and the shear stress is $-\mu Uf''(1)\sin\theta/a$, with $f''(1)=z^2BK_1(z)=z^2(1-A)$. Integrating both stresses around the circle and using $\mu z^2=-i\omega\rho a^2$,

$$F=i\pi\rho\omega a^2U\,[A-(1-A)],\qquad G=1+2(A-1).$$

With $q=\sqrt{i\,\mathrm{Re}}$ and $z=-iq$, this is the general statement

$$G=1+\frac{4i\,K_1(-iq)}{q\,K_0(-iq)}.$$

For large $\mathrm{Re}$, $K_1(z)/K_0(z)=1+1/(2z)+O(z^{-2})$. Writing $G=G'+iG''$,

$$G''=L+\frac{2}{\mathrm{Re}}+O(\mathrm{Re}^{-3/2}),\qquad L=\sqrt{\frac{8}{\mathrm{Re}}}.$$

### A microwire at 10 kHz

Take a wire of diameter 50 µm in a model gas of assumed density 1.2 kg/m³ and assumed viscosity 1.8 × 10⁻⁵ Pa s. The wire's material does not enter, because its cross-section is rigid and its motion is prescribed. Then $\mathrm{Re}$ = 2.62. Solving the two-by-two system numerically gives $A$ with real part 1.896 and imaginary part 1.221. Thus $1+2(A-1)$ has parts 2.791 and 2.442, while the general formula gives 2.791 and 2.442.

The table compares $G''$ with its leading large-$\mathrm{Re}$ form $L$; the first row is the wire.

| $\mathrm{Re}$ | $G'$ | $G''$ | $L$ | $G''/L$ |
|---|---|---|---|---|
| 2.62 | 2.791 | 2.442 | 1.748 | 1.397 |
| 100 | 1.283 | 0.3025 | 0.2828 | 1.069 |
| 10000 | 1.028 | 0.02848 | 0.02828 | 1.007 |

Writing $F=-(c-i\omega m)U$ separates damping from added mass:

$$m=\pi\rho a^2G',\qquad c=\pi\rho a^2\omega G''.$$

For the model wire, $m$ = 6.58 × 10⁻⁹ kg/m and $c$ = 3.62 × 10⁻⁴ Pa s, both per unit length.